**Oxide thickness from a Schrödinger–Poisson capacitance model**

The program treats a 10 nm Ga2O3 film under 4 nm SiO2 and checks the relation 1/C = t/ε_ox + 1/C_q + z_eff/ε_s. Here C is the gate capacitance per area, t the oxide thickness, C_q the thermodynamic density of states, z_eff the effective charge depth, and ε_ox and ε_s the oxide and film permittivities. It asserts that the inner Newton iterates fall monotonically, that the exact charge response and the predictor's error map agree with finite differences, and that the Newton correction is of second order. It also asserts the series relation using separately solved charges, and the independence of the semiconductor capacitance from oxide thickness at equal charge. At 2.6 V the spectral radius is 34.4 for plain alternation and 0.103 for the density predictor. From synthetic data made on another grid, the full extraction recovers 4.000 nm, while ignoring the semiconductor gives 4.624 nm and subtracting only C_q gives 4.488 nm. The output also sizes neglected effects: wall penetration, modelled by a displaced wall without charge at the surface node or in the oxide, shifts the extracted thickness by about −0.09 nm. For the assumed 3 eV barrier and oxide mass of 0.5 m0, on which it depends exponentially, the estimated tunnelling current at 2.6 V is comparable with the charging current of a 0.1 V/s ramp.

## Verification by program

```python
"""
Result under test: for a thin semiconductor film under a gate oxide,
    1/C = t_ox/eps_ox + 1/C_q + z_eff/eps_s,
and t_ox follows from C(V) once the charge sigma = integral of C dV is known.
C      gate capacitance per area        C_q   thermodynamic density of states
z_eff  mean of min(z,z') over the density-of-states profile and added charge
phi    electrostatic potential (V); the band edge is -phi, the Fermi level 0
K      Poisson matrix;  X  exact response of node charge to node potential
Internal units: nm, V, eV, elementary charge. The solver first uses a density
predictor (frozen states, locally shifted levels), then exact Newton steps.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solveh_banded
from scipy.special import expit

HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9                  # e/(V nm)
TEMP = 300.0
KT = sc.k * TEMP / sc.e
UF = sc.e * 1e20                                  # e/(V nm^2) to uF/cm^2
CM2 = 1e14                                        # nm^-2 to cm^-2
MASS, EPSR_S, EPSR_OX = 0.28, 10.0, 3.9           # rough typical values
WIDTH, T_TRUE, T_LIB = 10.0, 4.0, 2.0             # nm
BARRIER, MASS_OX = 3.0, 0.5                       # rough typical values
EPS_OX = EPSR_OX * EPS0
LOW = 20                                          # states that can hold charge


def make_film(cells=80, mass=MASS, epsr=EPSR_S, wall_shift=0.0, donors=0.0):
    h = WIDTH / cells
    return SimpleNamespace(cells=cells, h=h, mass=mass, eps=epsr * EPS0,
                           wall_shift=wall_shift, donors=donors,
                           dos=mass / (2 * np.pi * HB2),
                           z=h * np.arange(1, cells))


def states(film, phi):
    kin = HB2 / (film.mass * film.h**2)
    diag = 2 * kin - phi[1:-1]
    # finite barrier: the wave function extrapolates linearly to zero at
    # wall_shift behind the wall; charge at the surface node is left out
    diag[0] -= kin * film.wall_shift / (film.h + film.wall_shift)
    return eigh_tridiagonal(diag, -kin * np.ones(film.cells - 2))


def filling(film, energy):
    return film.dos * KT * np.logaddexp(0.0, -energy / KT)


def node_charge(film, energy, vec, shift):
    """Predicted node charge and slope for locally shifted, frozen states."""
    x = (shift[:, None] - energy[None, :LOW]) / KT
    weight = vec[:, :LOW]**2
    charge = film.dos * KT * np.sum(weight * np.logaddexp(0.0, x), axis=1)
    return charge, film.dos * np.sum(weight * expit(x), axis=1)


def poisson(film, t_ox, volt):
    g, c_ox = film.eps / film.h, EPS_OX / t_ox
    diag = np.full(film.cells + 1, 2 * g)
    diag[0], diag[-1] = g + c_ox, g
    off = -g * np.ones(film.cells)
    matrix = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
    source = np.zeros(film.cells + 1)
    source[1:-1] = film.h * film.donors
    source[0] = c_ox * volt
    return matrix, source


def predictor_cycle(film, t_ox, volt, phi, history=None):
    energy, vec = states(film, phi)
    matrix, source = poisson(film, t_ox, volt)
    band = np.zeros((2, film.cells + 1))
    band[0, 1:] = np.diag(matrix, 1)
    new = phi.copy()
    for _ in range(100):
        charge, slope = node_charge(film, energy, vec, (new - phi)[1:-1])
        residual = matrix @ new - source
        residual[1:-1] += charge
        band[1] = np.diag(matrix)
        band[1, 1:-1] += slope
        step = solveh_banded(band, residual)
        new = new - step
        if history is not None:
            history.append(new.copy())
        if np.max(np.abs(step)) < 1e-11:
            return new
    raise RuntimeError("inner Newton iteration did not converge")


def response(film, energy, vec):
    """Exact first-order response of node charge to node potential."""
    fill = filling(film, energy)
    gap = energy[:LOW, None] - energy[None, :]
    np.fill_diagonal(gap, 1.0)
    link = -(fill[:LOW, None] - fill[None, :]) / gap
    np.fill_diagonal(link, film.dos * expit(-energy[:LOW] / KT))
    link[:, LOW:] *= 2.0
    pair = vec[:, :LOW, None] * vec[:, None, :]
    n = len(energy)
    full = np.zeros((n + 2, n + 2))
    full[1:-1, 1:-1] = (pair * link).reshape(n, -1) @ pair.reshape(n, -1).T
    return full


def newton_step(film, t_ox, volt, phi):
    energy, vec = states(film, phi)
    matrix, source = poisson(film, t_ox, volt)
    charge, _ = node_charge(film, energy, vec, np.zeros(len(energy)))
    residual = matrix @ phi - source
    residual[1:-1] += charge
    resp = response(film, energy, vec)
    drive = np.zeros_like(phi)
    drive[0] = EPS_OX / t_ox
    sol = np.linalg.solve(matrix + resp, np.column_stack([residual, drive]))
    dos_i = film.dos * expit(-energy / KT)
    info = SimpleNamespace(phi=phi, energy=energy, vec=vec, charge=charge,
                           sigma=charge.sum(), resp=resp, matrix=matrix,
                           cap=np.sum(resp @ sol[:, 1]), cq=dos_i.sum(),
                           profile=vec**2 @ dos_i / dos_i.sum())
    return phi - sol[:, 0], np.max(np.abs(sol[:, 0])), info


def solve(film, t_ox, volt, phi):
    for _ in range(100):
        new = predictor_cycle(film, t_ox, volt, phi)
        change = np.max(np.abs(new - phi))
        phi = new
        if change < 2e-3:
            break
    else:
        raise RuntimeError("predictor did not converge")
    for _ in range(20):
        new, change, info = newton_step(film, t_ox, volt, phi)
        if change < 1e-10:
            return info
        phi = new
    raise RuntimeError("Newton correction did not converge")


def solve_predictor_only(film, t_ox, volt, phi):
    for _ in range(200):
        new = predictor_cycle(film, t_ox, volt, phi)
        if np.max(np.abs(new - phi)) < 1e-9:
            energy, vec = states(film, new)
            return new, node_charge(film, energy, vec, np.zeros(len(energy)))[0]
        phi = new
    raise RuntimeError("predictor did not converge")


VOLTS = np.concatenate([np.linspace(-0.4, 0.6, 26)[:-1],
                        np.linspace(0.6, 2.6, 11)])


def sweep(film, t_ox):
    phi, rows = np.full(film.cells + 1, VOLTS[0]), []
    for volt in VOLTS:
        info = solve(film, t_ox, volt, phi)
        phi = info.phi
        rows.append((info.sigma, info.cap, info.cq))
    return np.array(rows).T


def library(film):
    sigma, cap, cq = sweep(film, T_LIB)
    use = VOLTS > 0.07
    inv_cs = 1 / cap[use] - T_LIB / EPS_OX
    return CubicSpline(sigma[use], inv_cs), CubicSpline(sigma[use], 1 / cq[use])


def extract(volts, cap, lib):
    """Charge and three thickness estimates at the last eleven biases."""
    sigma = CubicSpline(volts, cap).antiderivative()(volts)[-11:]
    inv = 1 / cap[-11:]
    return (sigma, EPS_OX * inv, EPS_OX * (inv - lib[1](sigma)),
            EPS_OX * (inv - lib[0](sigma)))


film = make_film()
flat = np.zeros(film.cells + 1)
V_TOP = VOLTS[-1]

# Subband filling against quadrature of the Fermi function
for level in (-0.15, 0.02, 0.2):
    direct = quad(lambda e: film.dos * expit(-e / KT), level, level + 1.5,
                  epsabs=1e-13, epsrel=1e-10, limit=200)[0]
    assert abs(direct / filling(film, level) - 1) < 1e-7

# Inner iteration: monotone from the first iterate on, even from a flat start
inner = []
predictor_cycle(film, T_TRUE, V_TOP, flat, inner)
for older, newer in zip(inner[:-1], inner[1:]):
    assert np.all(newer <= older + 1e-10)

# Reference solution and exact response against differences of the density
ref = solve(film, T_TRUE, V_TOP, flat)
trial = np.cos(np.pi * np.arange(film.cells + 1) / film.cells)
eps_fd = 1e-4
dens = []
for sign in (1, -1):
    en, ve = states(film, ref.phi + sign * eps_fd * trial)
    dens.append(node_charge(film, en, ve, np.zeros(len(en)))[0])
fd = (dens[0] - dens[1]) / (2 * eps_fd)
exact = (ref.resp @ trial)[1:-1]
assert np.max(np.abs(fd - exact)) < 1e-4 * np.max(np.abs(exact))
slope = node_charge(film, ref.energy, ref.vec, np.zeros(film.cells - 1))[1]
row_sum = ref.resp.sum(axis=1)
assert np.allclose(slope, row_sum[1:-1], rtol=1e-7, atol=1e-10)

# Error map of the predictor cycle against actual cycles
local = np.diag(row_sum)
error_map = np.linalg.solve(ref.matrix + local, local - ref.resp)
rho = np.max(np.abs(np.linalg.eigvals(error_map)))
rho_plain = np.max(np.abs(np.linalg.eigvals(
    np.linalg.solve(ref.matrix, ref.resp))))
moved = [predictor_cycle(film, T_TRUE, V_TOP, ref.phi + s * eps_fd * trial)
         for s in (1, -1)]
fd = (moved[0] - moved[1]) / (2 * eps_fd)
assert np.max(np.abs(fd - error_map @ trial)) < 1e-3 * np.max(np.abs(fd))
assert rho < 1 < rho_plain

# Convergence histories from a flat start
phi, pred_err = flat, []
for cycle in range(8):
    phi = predictor_cycle(film, T_TRUE, V_TOP, phi)
    pred_err.append(np.max(np.abs(phi - ref.phi)))
    if cycle == 2:
        phi_start = phi
phi, newt_err = phi_start, []
for _ in range(5):
    phi = newton_step(film, T_TRUE, V_TOP, phi)[0]
    newt_err.append(np.max(np.abs(phi - ref.phi)))
assert newt_err[-1] < 1e-9
left = [np.max(np.abs(newton_step(film, T_TRUE, V_TOP, ref.phi + a * trial)[0]
                      - ref.phi)) for a in (2e-3, 1e-3)]
order = np.log2(left[0] / left[1])
assert abs(order - 2) < 0.2

# Series formula, with capacitance and added charge from separate solutions
parts = []
for volt in (1.0, 1.8, 2.6):
    mid = solve(film, T_TRUE, volt, ref.phi)
    dv = 2e-3
    up = solve_predictor_only(film, T_TRUE, volt + dv, mid.phi)[1]
    down = solve_predictor_only(film, T_TRUE, volt - dv, mid.phi)[1]
    cap_fd = (up - down).sum() / (2 * dv)
    added = (up - down) / (up - down).sum()
    z_eff = mid.profile @ np.minimum.outer(film.z, film.z) @ added
    series = T_TRUE / EPS_OX + 1 / mid.cq + z_eff / film.eps
    assert abs(cap_fd / mid.cap - 1) < 1e-4
    assert abs(cap_fd * series - 1) < 1e-4
    parts.append((volt, mid, z_eff, film.z @ added,
                  film.z @ mid.charge / mid.sigma))

# Same charge under another oxide: same semiconductor capacitance
mid = parts[1][1]
other_v = mid.phi[0] + mid.sigma * T_LIB / EPS_OX
other = solve(film, T_LIB, other_v, flat)
cs_a = 1 / (1 / mid.cap - T_TRUE / EPS_OX)
cs_b = 1 / (1 / other.cap - T_LIB / EPS_OX)
assert abs(other.sigma / mid.sigma - 1) < 1e-7 and abs(cs_a / cs_b - 1) < 1e-6

# Grid error expressed as oxide thickness
fine = make_film(cells=160)
fine_top = solve(fine, T_TRUE, V_TOP, np.zeros(161))
grid_nm = EPS_OX * (1 / ref.cap - 1 / fine_top.cap)
assert abs(grid_nm) < 0.01

# Synthetic measurement: other grid, charge differences, no response matrix
meter = make_film(cells=100)
phi, cap_data, sig_data = np.full(101, VOLTS[0]), [], []
for volt in VOLTS:
    phi, down = solve_predictor_only(meter, T_TRUE, volt - 2e-3, phi)
    phi, up = solve_predictor_only(meter, T_TRUE, volt + 2e-3, phi)
    cap_data.append((up - down).sum() / 4e-3)
    sig_data.append((up + down).sum() / 2)
cap_data, sig_data = np.array(cap_data), np.array(sig_data)
lib = library(film)
sigma_x, t_naive, t_cq, t_full = extract(VOLTS, cap_data, lib)
charge_err = np.max(np.abs(sigma_x / sig_data[-11:] - 1))
assert charge_err < 0.01
assert np.max(np.abs(t_full - T_TRUE)) < 0.02
assert np.min(t_naive - T_TRUE) > 0.3 and np.min(t_cq - T_TRUE) > 0.2

# Neglected effects, as changes of the extracted thickness at the top bias
base = t_full[-1]
kappa = np.sqrt(MASS_OX * BARRIER / HB2)
wall_shift = MASS_OX / (MASS * kappa)
sg, cp, _ = sweep(make_film(wall_shift=wall_shift), T_TRUE)
d_wall = extract(VOLTS, cp, lib)[3][-1] - base
donors = 1e17 * 1e-21
sg, cp, _ = sweep(make_film(donors=donors), T_TRUE)
d_donor = extract(VOLTS, cp, lib)[3][-1] - base
d_mass = extract(VOLTS, cap_data, library(make_film(mass=1.1 * MASS)))[3][-1] - base
d_eps = extract(VOLTS, cap_data, library(make_film(epsr=1.1 * EPSR_S)))[3][-1] - base
trap = 1e12 / CM2
surf = VOLTS - sig_data * T_TRUE / EPS_OX
v_trap = surf + (sig_data + trap * (surf - surf[0])) * T_TRUE / EPS_OX
cs = 1 / (1 / cap_data - T_TRUE / EPS_OX)
c_trap = 1 / (T_TRUE / EPS_OX + 1 / (cs + trap))
d_trap = extract(v_trap, c_trap, lib)[3][-1] - base


def mean_exchange(info):
    density = info.charge / film.h
    v_x = -(3 * density / np.pi)**(1 / 3) / (4 * np.pi * film.eps)
    return info.profile @ v_x


lower = solve(film, T_TRUE, V_TOP - 0.1, ref.phi)
d_exch = EPS_OX * (mean_exchange(ref) - mean_exchange(lower)) / (ref.sigma - lower.sigma)
field_ox = ref.sigma / EPS_OX
kinetic = ref.energy[0] + ref.phi[0]
action = quad(lambda x: np.sqrt(MASS_OX * max(BARRIER - kinetic - field_ox * x, 0)
                                / HB2), 0, T_TRUE)[0]
rate = kinetic * sc.e / sc.h * np.exp(-2 * action)
leak = sc.e * ref.sigma * CM2 * rate
ramp = ref.cap * UF * 1e-6 * 0.1

print(f"Ga2O3 film {WIDTH:.1f} nm, SiO2 {T_TRUE:.1f} nm, T = {TEMP:.0f} K, kT = {KT*1e3:.2f} meV")
print(f"mass {MASS} m0, relative permittivity: film {EPSR_S}, oxide {EPSR_OX}")
print(f"grid step: library {film.h:.3f} nm, synthetic data {meter.h:.3f} nm")
print(f"library oxide {T_LIB:.1f} nm; sweep {VOLTS[0]:.1f} to {V_TOP:.1f} V")
print(f"oxide capacitance = {EPS_OX/T_TRUE*UF:.4f} uF/cm2")
print(f"one full subband: C_q = {film.dos*UF:.2f} uF/cm2")
print(f"inner Newton steps from flat start at {V_TOP:.1f} V: {len(inner)}")
print(f"spectral radius: plain alternation {rho_plain:.1f}, predictor {rho:.4f}")
print("predictor errors, cycles 1-8 (V):", " ".join(f"{x:.1e}" for x in pred_err))
print("Newton errors after predictor cycle 3 (V):", " ".join(f"{x:.1e}" for x in newt_err))
print(f"measured order of Newton correction = {order:.3f}")
for volt, s, z_eff, z_add, z_all in parts:
    c_s = 1 / (1 / s.cap - T_TRUE / EPS_OX)
    print(f"V = {volt:.1f} V: sigma = {s.sigma*CM2:.3e} cm^-2, surface potential {s.phi[0]:.4f} V")
    print(f"  C = {s.cap*UF:.4f}, C_s = {c_s*UF:.3f}, C_q = {s.cq*UF:.2f} uF/cm2")
    print(f"  z_eff = {z_eff:.3f}, centroid of added charge {z_add:.3f}, of all charge {z_all:.3f} nm")
    print(f"  oxide equivalent: C_q part {EPS_OX/s.cq:.3f}, depth part {EPS_OX*z_eff/film.eps:.3f} nm")
print("lowest levels at top bias (eV from Fermi level):", " ".join(f"{x:.4f}" for x in ref.energy[:4]))
print("extraction: V, C (uF/cm2), sigma (cm^-2), t ignoring C_s, t with C_q only, t full (nm)")
for k in (0, 2, 6, 10):
    print(f"  {VOLTS[-11+k]:.1f}  {cap_data[-11+k]*UF:.4f}  {sigma_x[k]*CM2:.3e}  "
          f"{t_naive[k]:.3f}  {t_cq[k]:.3f}  {t_full[k]:.4f}")
print(f"largest error of full extraction = {np.max(np.abs(t_full-T_TRUE)):.4f} nm")
print(f"largest relative error of integrated charge = {charge_err:.1e}")
print(f"grid error, step {film.h:.3f} against {fine.h:.4f} nm = {grid_nm:.4f} nm of oxide")
print("changes of extracted thickness at top bias (nm):")
print(f"  wall penetration without surface or oxide charge, {BARRIER:.1f} eV barrier, oxide mass {MASS_OX} m0, shift {wall_shift:.3f} nm: {d_wall:+.4f}")
print(f"  interface traps {trap*CM2:.0e} /(eV cm2), all responding, for this sweep start only: {d_trap:+.4f}")
print(f"  residual donors {donors*1e21:.0e} cm^-3: {d_donor:+.4f}")
print(f"  library mass 10% too high: {d_mass:+.4f}")
print(f"  library film permittivity 10% too high: {d_eps:+.4f}")
print(f"  local exchange, unscreened, density frozen: {d_exch:+.4f}")
print(f"  capacitance read 1% too high, direct part only: {-0.01*t_naive[-1]:+.4f}")
print(f"field at top bias: oxide {field_ox*10:.2f}, film surface {ref.sigma/film.eps*10:.2f} MV/cm")
print(f"tunnelling estimate {leak:.1e} A/cm2; charging current at 0.1 V/s {ramp:.1e} A/cm2")
print("tests ok")
```

Output:

```
Ga2O3 film 10.0 nm, SiO2 4.0 nm, T = 300 K, kT = 25.85 meV
mass 0.28 m0, relative permittivity: film 10.0, oxide 3.9
grid step: library 0.125 nm, synthetic data 0.100 nm
library oxide 2.0 nm; sweep -0.4 to 2.6 V
oxide capacitance = 0.8633 uF/cm2
one full subband: C_q = 18.74 uF/cm2
inner Newton steps from flat start at 2.6 V: 7
spectral radius: plain alternation 34.4, predictor 0.1026
predictor errors, cycles 1-8 (V): 9.5e-03 8.9e-04 9.1e-05 9.3e-06 9.5e-07 9.8e-08 1.0e-08 1.0e-09
Newton errors after predictor cycle 3 (V): 7.0e-09 0.0e+00 2.4e-15 2.8e-15 3.8e-15
measured order of Newton correction = 1.994
V = 1.0 V: sigma = 4.259e+12 cm^-2, surface potential 0.2095 V
  C = 0.7091, C_s = 3.969, C_q = 16.76 uF/cm2
  z_eff = 1.703, centroid of added charge 2.139, of all charge 2.979 nm
  oxide equivalent: C_q part 0.206, depth part 0.664 nm
V = 1.8 V: sigma = 7.873e+12 cm^-2, surface potential 0.3388 V
  C = 0.7346, C_s = 4.929, C_q = 22.35 uF/cm2
  z_eff = 1.400, centroid of added charge 1.747, of all charge 2.489 nm
  oxide equivalent: C_q part 0.155, depth part 0.546 nm
V = 2.6 V: sigma = 1.157e+13 cm^-2, surface potential 0.4518 V
  C = 0.7468, C_s = 5.535, C_q = 25.39 uF/cm2
  z_eff = 1.251, centroid of added charge 1.564, of all charge 2.219 nm
  oxide equivalent: C_q part 0.136, depth part 0.488 nm
lowest levels at top bias (eV from Fermi level): -0.0861 0.0178 0.0746 0.1624
extraction: V, C (uF/cm2), sigma (cm^-2), t ignoring C_s, t with C_q only, t full (nm)
  0.6  0.6797  2.521e+12  5.081  4.790  4.0001
  1.0  0.7090  4.259e+12  4.870  4.664  4.0001
  1.8  0.7346  7.873e+12  4.701  4.546  4.0002
  2.6  0.7468  1.157e+13  4.624  4.488  4.0002
largest error of full extraction = 0.0003 nm
largest relative error of integrated charge = 3.0e-06
grid error, step 0.125 against 0.0625 nm = -0.0004 nm of oxide
changes of extracted thickness at top bias (nm):
  wall penetration without surface or oxide charge, 3.0 eV barrier, oxide mass 0.5 m0, shift 0.285 nm: -0.0902
  interface traps 1e+12 /(eV cm2), all responding, for this sweep start only: -0.0052
  residual donors 1e+17 cm^-3: +0.0010
  library mass 10% too high: +0.0267
  library film permittivity 10% too high: +0.0293
  local exchange, unscreened, density frozen: -0.0255
  capacitance read 1% too high, direct part only: -0.0462
field at top bias: oxide 5.37, film surface 2.09 MV/cm
tunnelling estimate 6.9e-08 A/cm2; charging current at 0.1 V/s 7.5e-08 A/cm2
tests ok
```
